# How wide is the total reflection of silicon 111?: test program

```python
# Result under test: a thick lossless Si crystal, symmetric 111 reflection,
# sigma polarization, reflects totally over the full angular width
#     w = 2 |chi_h| / sin(2 theta_B),   k^2 chi_h = -4 pi r_e F_h / V.
# k: vacuum wave number, F_h: structure factor of the cubic cell of volume V,
# r_e: classical electron radius (1/c^2 in atomic units), theta_B: Bragg angle.
# Lengths are in angstrom. Time factor exp(-i omega t); f = f0 + f' - i f''.
# eta: angle from the centre of the range in units of half its width.
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft


def constant(*names):
    for name in names:
        if name in const.physical_constants:
            return const.physical_constants[name][0]
    raise KeyError(names)


ANG = 1e10
ARCSEC = 180 * 3600 / np.pi
bohr = constant("Bohr radius") * ANG
r_e = const.fine_structure**2 * bohr
a_lat = constant("lattice parameter of silicon") * ANG
# The copper x unit is defined by K-alpha1 wavelength = 1537.400 x units.
lam = 1537.400 * constant("Copper x unit", "Cu x unit") * ANG
k = 2 * np.pi / lam
energy = const.h * const.c / (lam / ANG) / const.e
volume = a_lat**3
d = a_lat / np.sqrt(3)
G = 2 * np.pi / d
theta_B = np.arcsin(lam / (2 * d))
sin2 = np.sin(2 * theta_B)

# Rough typical inputs for silicon near 8 keV and room temperature
B_thermal, f_prime, f_second = 0.46, 0.25, 0.33

# ---- free-atom form factor from a computed electron density ----
mol = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
grid = dft.gen_grid.Grids(mol)
grid.level = 5
grid.build()
radius = np.linalg.norm(grid.coords, axis=1)
orbitals = dft.numint.eval_ao(mol, grid.coords)


def form_factor(density, q_au):
    return np.sum(grid.weights * density * np.sinc(q_au * radius / np.pi))


def atomic_density(mean_field):
    mean_field.conv_tol = 1e-9
    mean_field.kernel()
    if not mean_field.converged:
        guess = mean_field.make_rdm1()
        mean_field = mean_field.newton()
        mean_field.kernel(guess)
    assert mean_field.converged
    dm = np.asarray(mean_field.make_rdm1())
    dm = dm[0] + dm[1]
    return np.sum((orbitals @ dm) * orbitals, axis=1)


rho_hf = atomic_density(scf.UHF(mol))
pbe = dft.UKS(mol)
pbe.xc = "pbe"
rho_pbe = atomic_density(pbe)
N_HARM = 6
f0 = np.array([form_factor(rho_hf, n * G * bohr) for n in range(N_HARM + 1)])
f0_pbe = form_factor(rho_pbe, G * bohr)
assert abs(f0[0] - 14) < 1e-3
# quadrature checked on a hydrogenic density with a known transform
for Z in (2.0, 13.7):
    trial = Z**3 / np.pi * np.exp(-2 * Z * radius)
    q = G * bohr
    assert abs(form_factor(trial, q) - (1 + (q / (2 * Z))**2)**-2) < 1e-5

# ---- structure factors by explicit sum over the eight atoms ----
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
harmonics = np.arange(-N_HARM, N_HARM + 1)


def structure_factors(fp, fpp, B):
    result = []
    for n in harmonics:
        s = abs(n) / (2 * d)
        f = (f0[abs(n)] + fp - 1j * fpp) * np.exp(-B * s**2)
        result.append(np.sum(f * np.exp(-2j * np.pi * n * atoms.sum(axis=1))))
    return np.array(result)


def coupling(F):
    return -4 * np.pi * r_e * F / volume      # k^2 chi, in 1/angstrom^2


F = structure_factors(f_prime, 0.0, B_thermal)
F111, F000 = F[N_HARM + 1], F[N_HARM]
thermal = np.exp(-B_thermal / (4 * d**2))
f_eff = (f0[1] + f_prime) * thermal
assert abs(abs(F111) - 4 * np.sqrt(2) * f_eff) < 1e-9
assert abs(F[N_HARM + 2]) < 1e-9              # 222 vanishes for round atoms
U = coupling(F)
chi_h, chi_0 = abs(U[N_HARM + 1]) / k**2, abs(U[N_HARM]) / k**2
# the same susceptibility from the free-electron response in SI units
omega = 2 * np.pi * const.c / (lam / ANG)
chi_SI = (abs(F111) / (volume / ANG**3) * const.e**2
          / (const.epsilon_0 * const.m_e * omega**2))
assert abs(chi_SI / chi_h - 1) < 1e-6

width = 2 * chi_h / sin2
shift = chi_0 / sin2
relative_width = 16 * np.pi * r_e * abs(F111) / (volume * G**2)
assert round(width * ARCSEC) == 7


# ---- gap edges by many-wave diagonalization ----
def gap_edges(U_n, order, wave_number):
    n = np.arange(-8, 8)
    H = np.diag(((n + 0.5) * G)**2).astype(complex)
    for i in range(len(n)):
        for j in range(len(n)):
            m = n[i] - n[j]
            if abs(m) <= N_HARM:
                H[i, j] -= U_n[m + N_HARM]
    values, vectors = np.linalg.eigh(H)
    pair = slice(order - 1, order + 1)
    return np.arcsin(np.sqrt(values[pair]) / wave_number), vectors[:, pair], n


edges, waves, n_wave = gap_edges(U, 1, k)
width_diag = edges[1] - edges[0]
shift_diag = edges.mean() - theta_B
assert abs(width_diag / width - 1) < 1e-3
assert abs(shift_diag / shift - 1) < 1e-3
edges3, _, _ = gap_edges(U, 3, k)
theta_3 = np.arcsin(3 * lam / (2 * d))
width_333 = 2 * abs(U[N_HARM + 3]) / k**2 / np.sin(2 * theta_3)
assert abs((edges3[1] - edges3[0]) / width_333 - 1) < 2e-3
for factor in (1.0, 1.5):                     # second photon energy
    e, _, _ = gap_edges(U, 1, factor * k)
    bragg = np.arcsin(G / (2 * factor * k))
    assert abs((e[1] - e[0]) / np.tan(bragg) / relative_width - 1) < 1e-3

# standing-wave intensity on the atomic planes, relative to its mean
planes = np.mod(atoms.sum(axis=1), 1)
phases = np.exp(2j * np.pi * np.outer(planes, n_wave + 0.5))
on_planes = np.mean(abs(phases @ waves)**2, axis=0)
assert on_planes[0] < 1 < on_planes[1]


# ---- reflectivity by slab-by-slab transfer matrices ----
def period_matrix(theta, U_n, slabs=240):
    q2 = (k * np.sin(theta))**2
    M = np.tile(np.eye(2, dtype=complex), (len(theta), 1, 1))
    h = d / slabs
    for x in (np.arange(slabs) + 0.5) / slabs:
        p = np.sqrt(q2 + np.sum(U_n * np.exp(2j * np.pi * harmonics * x)))
        S = np.empty_like(M)
        S[:, 0, 0] = S[:, 1, 1] = np.cos(p * h)
        S[:, 0, 1] = np.sin(p * h) / p
        S[:, 1, 0] = -p * np.sin(p * h)
        M = S @ M
    return M


def reflectivity(theta, field, slope):
    q = k * np.sin(theta)
    return abs((1j * q * field - slope) / (1j * q * field + slope))**2


def thick_crystal(theta, U_n):
    values, vectors = np.linalg.eig(period_matrix(theta, U_n))
    pick = np.argmin(abs(values), axis=1)     # wave decaying into the crystal
    row = np.arange(len(theta))
    R = reflectivity(theta, vectors[row, 0, pick], vectors[row, 1, pick])
    return R, abs(values[row, pick])


def half_width(x, R):
    half = R.max() / 2
    inside = np.where(R >= half)[0]
    i, j = inside[0], inside[-1]
    left = x[i-1] + (half - R[i-1]) / (R[i] - R[i-1]) * (x[i] - x[i-1])
    right = x[j] + (half - R[j]) / (R[j+1] - R[j]) * (x[j+1] - x[j])
    return right - left


eta = np.linspace(-6, 6, 2401)
theta = theta_B + shift + eta * width / 2
# a trace of absorption only selects the wave that travels inward
U_clear = coupling(structure_factors(f_prime, 1e-4, B_thermal))
R_clear, decay = thick_crystal(theta, U_clear)
outside = abs(eta) > 1.05
inside = abs(eta) < 0.95
closed = (abs(eta[outside]) - np.sqrt(eta[outside]**2 - 1))**2
profile_error = np.max(abs(R_clear[outside] - closed))
assert profile_error < 2e-3
assert np.min(R_clear[inside]) > 0.999
fwhm_clear = half_width(theta, R_clear)
assert abs(fwhm_clear / (3 / (2 * np.sqrt(2)) * width) - 1) < 2e-3

kappa = k**2 * chi_h / G
middle = len(eta) // 2
assert abs(-np.log(decay[middle]) / (kappa * d) - 1) < 1e-3


def free_layer(periods):
    angle = np.array([theta_B + shift])
    M = np.linalg.matrix_power(period_matrix(angle, U)[0], periods)
    front = np.linalg.solve(M, np.array([1, 1j * k * np.sin(angle[0])]))
    return reflectivity(angle[0], front[0], front[1])


layers = [(n, n * d, free_layer(n)) for n in (319, 5000)]
for (n, t, R), tolerance in zip(layers, (1e-4, 2e-3)):
    assert abs(R - np.tanh(kappa * t)**2) < tolerance

# ---- absorption ----
U_abs = coupling(structure_factors(f_prime, f_second, B_thermal))
R_abs, _ = thick_crystal(theta, U_abs)
fwhm_abs = half_width(theta, R_abs)
low, high = [int(np.argmin(abs(eta - x))) for x in (-0.9, 0.9)]
assert R_abs.max() < 1 and R_abs[low] > R_abs[high]
assert abs(R_clear[low] - R_clear[high]) < 1e-3   # no tilt without absorption
absorption_depth = np.sin(theta_B) * volume / (2 * r_e * lam * 8 * f_second)

# ---- rough sizes of effects outside the model ----
line_eV, doublet_eV = 2.5, 20.0
footprint_mm, bend_radius_m = 1.0, 100.0
per_eV = np.tan(theta_B) / energy * ARCSEC
curvature = footprint_mm * 1e-3 / bend_radius_m * ARCSEC


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("K-alpha1 wavelength", lam, "angstrom", ".5f")
show("photon energy", energy, "eV", ".1f")
show("lattice parameter", a_lat, "angstrom", ".5f")
show("cell volume", volume, "angstrom^3", ".2f")
show("111 plane spacing", d, "angstrom", ".5f")
show("Bragg angle", np.degrees(theta_B), "degree")
show("sin(2 theta_B)", sin2, "", ".5f")
show("classical electron radius", r_e, "angstrom", ".5e")
show("s = 1/(2d)", 1 / (2 * d), "1/angstrom", ".5f")
show("f0(0), UHF", f0[0], "electrons")
show("f0(111), UHF", f0[1], "electrons", ".3f")
show("f0(111), PBE", f0_pbe, "electrons", ".3f")
show("rough input B", B_thermal, "angstrom^2", ".2f")
show("rough input f'", f_prime, "electrons", ".2f")
show("rough input f''", f_second, "electrons", ".2f")
show("thermal factor exp(-B s^2)", thermal)
show("effective atomic factor", f_eff, "electrons", ".3f")
show("|F_111|", abs(F111), "electrons", ".2f")
show("F_000 with f'", abs(F000), "electrons", ".2f")
show("|chi_h|", chi_h, "", ".4e")
show("|chi_0|", chi_0, "", ".4e")
show("total-reflection width w", width * ARCSEC, "arcsec", ".3f")
show("w in microradian", width * 1e6, "microradian", ".2f")
show("w from diagonalization", width_diag * ARCSEC, "arcsec", ".3f")
show("refraction shift", shift * ARCSEC, "arcsec", ".3f")
show("shift from diagonalization", shift_diag * ARCSEC, "arcsec", ".3f")
show("lossless FWHM from slabs", fwhm_clear * ARCSEC, "arcsec", ".3f")
show("largest profile error outside range", profile_error, "", ".1e")
show("relative width w cot(theta_B)", relative_width, "", ".3e")
show("accepted energy band", relative_width * energy, "eV", ".2f")
show("333 width", width_333 * ARCSEC, "arcsec", ".3f")
show("intensity 1/e depth at centre", 1 / (2 * kappa), "angstrom", ".0f")
show("absorption depth off Bragg", absorption_depth, "angstrom", ".3e")
for n, t, R in layers:
    print(f"layer of {n} periods, {t:.0f} angstrom: peak R = {R:.5f}")
show("w with f' = 0", width * f0[1] / (f0[1] + f_prime) * ARCSEC,
     "arcsec", ".3f")
show("w with B = 0", width / thermal * ARCSEC, "arcsec", ".3f")
show("w with PBE f0", width * (f0_pbe + f_prime) / (f0[1] + f_prime)
     * ARCSEC, "arcsec", ".3f")
show("change of w for 1 percent in F", 0.01 * width * ARCSEC, "arcsec", ".3f")
show("peak R with absorption", R_abs.max())
show("R at eta = -0.9 with absorption", R_abs[low])
show("R at eta = +0.9 with absorption", R_abs[high])
show("FWHM with absorption", fwhm_abs * ARCSEC, "arcsec", ".3f")
show("plane intensity, low-angle edge", on_planes[0], "of mean", ".3f")
show("plane intensity, high-angle edge", on_planes[1], "of mean", ".3f")
show("w for pi polarization", width * np.cos(2 * theta_B) * ARCSEC,
     "arcsec", ".3f")
show("rough K-alpha1 line width", line_eV, "eV", ".1f")
show("angular spread from line width", line_eV * per_eV, "arcsec", ".0f")
show("rough K-alpha doublet splitting", doublet_eV, "eV", ".0f")
show("angular doublet splitting", doublet_eV * per_eV, "arcsec", ".0f")
show("rough beam footprint", footprint_mm, "mm", ".0f")
show("rough wafer bending radius", bend_radius_m, "m", ".0f")
show("angular spread from curvature", curvature, "arcsec", ".1f")
print("finished without a failed check")
```

Printed output:

```
K-alpha1 wavelength: 1.54059 angstrom
photon energy: 8047.8 eV
lattice parameter: 5.43102 angstrom
cell volume: 160.19 angstrom^3
111 plane spacing: 3.13560 angstrom
Bragg angle: 14.2209 degree
sin(2 theta_B): 0.47627
classical electron radius: 2.81794e-05 angstrom
s = 1/(2d): 0.15946 1/angstrom
f0(0), UHF: 14.0000 electrons
f0(111), UHF: 10.548 electrons
f0(111), PBE: 10.575 electrons
rough input B: 0.46 angstrom^2
rough input f': 0.25 electrons
rough input f'': 0.33 electrons
thermal factor exp(-B s^2): 0.9884
effective atomic factor: 10.672 electrons
|F_111|: 60.37 electrons
F_000 with f': 114.00 electrons
|chi_h|: 8.0231e-06
|chi_0|: 1.5150e-05
total-reflection width w: 6.949 arcsec
w in microradian: 33.69 microradian
w from diagonalization: 6.949 arcsec
refraction shift: 6.561 arcsec
shift from diagonalization: 6.561 arcsec
lossless FWHM from slabs: 7.370 arcsec
largest profile error outside range: 9.7e-04
relative width w cot(theta_B): 1.329e-04
accepted energy band: 1.07 eV
333 width: 1.875 arcsec
intensity 1/e depth at centre: 7508 angstrom
absorption depth off Bragg: 1.717e+05 angstrom
layer of 319 periods, 1000 angstrom: peak R = 0.00442
layer of 5000 periods, 15678 angstrom: peak R = 0.60763
w with f' = 0: 6.789 arcsec
w with B = 0: 7.031 arcsec
w with PBE f0: 6.967 arcsec
change of w for 1 percent in F: 0.069 arcsec
peak R with absorption: 0.9394
R at eta = -0.9 with absorption: 0.9284
R at eta = +0.9 with absorption: 0.7351
FWHM with absorption: 7.384 arcsec
plane intensity, low-angle edge: 0.293 of mean
plane intensity, high-angle edge: 1.707 of mean
w for pi polarization: 6.111 arcsec
rough K-alpha1 line width: 2.5 eV
angular spread from line width: 16 arcsec
rough K-alpha doublet splitting: 20 eV
angular doublet splitting: 130 arcsec
rough beam footprint: 1 mm
rough wafer bending radius: 100 m
angular spread from curvature: 2.1 arcsec
finished without a failed check
```
